# Constraint counting and network rigidity in silica and silicon nitride

## Problem

Silica, SiO$_2$, and silicon nitride, Si$_3$N$_4$, are modelled as fully bonded networks in three dimensions. Silicon has four neighbours, nitrogen three and oxygen two, and all bonds join silicon to an anion. Springs resist changes of bond lengths and of the angles between bonds at one atom.

1. How many independent constraints does an atom with $r\ge 2$ neighbours carry?
2. Find the mean number $n_c$ of constraints per atom in both materials. For silica, also find it when the Si–O–Si angle is free to bend.
3. An atom has three degrees of freedom. What does the excess $n_c-3$ say about rigidity, and what does it leave open?
4. Every bond length and angle included in the count has a preferred value that does not quite fit the network. How much of the misfit energy survives relaxation?

## Hints

**Hint 1.** Count the internal coordinates of one atom with its neighbours, then remove the bond lengths. A bond belongs to two atoms.

**Hint 2.** Collect the first-order changes of all lengths and angles in a matrix acting on the atomic displacements. Compare the null space of this matrix with that of its transpose.

**Hint 3.** Relaxation is a least-squares problem. What remains of the misfit is its projection on a certain subspace, and the trace of a projector is the dimension of its subspace.

## Solution

### 1. Constraints at one atom

A central atom and its $r$ neighbours have $3(r+1)$ coordinates. Six describe translation and rotation of the whole group, provided it is not a straight line. This leaves

$$3(r+1)-6=3r-3$$

internal coordinates. The $r$ bond lengths are independent, so the angles can supply at most

$$3r-3-r=2r-3$$

further constraints. They do supply this number in the geometries assumed here, where nitrogen lies outside the plane of its three neighbours (Variation 1 treats planar nitrogen):

- For $r=2$ and a bent group, the one angle is the one remaining coordinate.
- For $r=3$ and bond directions $\mathbf u_i$ that do not lie in a plane, any small change can be written $\delta\mathbf u_i=M\mathbf u_i$, because the $\mathbf u_i$ form a basis. Fixed lengths and angles require $\mathbf u_i^T(M+M^T)\mathbf u_j=0$ for all $i,j$. Hence $M$ is antisymmetric, which is a rotation, and the three angles fix the shape.
- For $r=4$, hold three such directions fixed. Fixed angles to the fourth give $\delta\mathbf u_4\cdot\mathbf u_j=0$ for a basis, so $\delta\mathbf u_4=0$. A direction has two degrees of freedom, and the total is $3+2=5$.

Silicon has six angles but five independent angular constraints. The count uses five: a sixth spring would add stiffness but no new local restriction.

Half of each bond is assigned to each end, so the atom carries

$$c(r)=\frac r2+2r-3 .$$

Thus $c(4)=2+5=7$ for Si, $c(3)=1.5+3=4.5$ for N, and $c(2)=1+1=2$ for O.

### 2. Averages

Weighting by composition gives

$$n_c(\mathrm{SiO_2})=\frac{7+2\cdot2}{3}=\frac{11}{3}=3.67,$$

$$n_c(\mathrm{Si_3N_4})=\frac{3\cdot7+4\cdot4.5}{7}=\frac{39}{7}=5.57 .$$

The first value treats the angle at oxygen as a full constraint. In silica this angle is soft compared with the angles at silicon, and it varies widely in the glass. If it is left free, each oxygen carries just its two half-bonds:

$$n_c(\mathrm{SiO_2},\ \text{O angle free})=\frac{7+2\cdot1}{3}=3 .$$

Silica is then marginal: constraints and degrees of freedom balance. Which value applies is a judgement about relative stiffness at the energy scale of interest; counting cannot make it.

### 3. What the excess measures

Take a periodic cell of fixed shape with $N$ atoms and $N_c=n_cN$ constraints. For small displacements $u$, a vector with $3N$ components, the changes of lengths and angles are $Au$. The matrix $A$ has $N_c$ rows and $3N$ columns; let $R$ be its rank.

The zero modes are displacements with $Au=0$. They cost no energy at second order, and their number is

$$F=3N-R .$$

Three of them are translations of the whole lattice. Any others are internal floppy modes. A rotation of the contents is not a free motion here, because the cell is fixed.

The states of self-stress are sets of generalized tensions $t$ with $A^Tt=0$: bonds and angles are loaded, yet no atom feels a net force. Their number is

$$S=N_c-R .$$

Subtracting removes the unknown rank:

$$S-F=(N_c-R)-(3N-R)=N_c-3N .$$

Division by $N$ gives

$$\boxed{\,n_c-3=\frac{S-F}{N}\,}$$

The excess is a difference of two numbers. If it is negative, then $F\ge(3-n_c)N$, and a large network must have internal floppy modes. If it is positive, then $S\ge(n_c-3)N$, and the network must have redundant constraints. A positive excess does not prove rigidity, since a heavily overconstrained region can outweigh a floppy one in the average.

Nor is the excess an elastic modulus. Multiplying all spring constants by the same factor multiplies the elastic energy by that factor and leaves $n_c$ unchanged.

### 4. Energy left by misfit

Let constraint $i$ have stiffness $k_i>0$ and prefer a change $e_i$. The energy is

$$E=\frac12\sum_i k_i\,(A_iu-e_i)^2,$$

where $A_i$ is row $i$ of $A$. The $e_i$ are taken as independent, with zero mean and

$$\tfrac12k_i\langle e_i^2\rangle=\varepsilon_0 .$$

Before relaxation, at $u=0$, each constraint therefore stores $\varepsilon_0$ on average, and each atom $n_c\varepsilon_0$.

Define $B_i=\sqrt{k_i}\,A_i$ and $g_i=\sqrt{k_i}\,e_i$. Then $E=\frac12|Bu-g|^2$, and setting the derivative with respect to $u$ to zero gives

$$B^T(g-Bu)=0 .$$

So $g$ splits into $Bu$, which lies in the range of $B$, and a remainder in the null space of $B^T$. These spaces are orthogonal, and the remainder is $Pg$, with $P$ the projector on the null space. Scaling rows by nonzero factors does not change the rank, so this space has dimension $S$. With $P^TP=P$,

$$E_{\min}=\tfrac12\,g^TPg .$$

The assumptions on the misfits give $\langle g_ig_j\rangle=2\varepsilon_0\delta_{ij}$. Therefore

$$\langle E_{\min}\rangle=\frac12\sum_{ij}P_{ij}\,2\varepsilon_0\delta_{ij}
=\varepsilon_0\,\mathrm{tr}\,P=\varepsilon_0S .$$

Using $S=(n_c-3)N+F$,

$$\boxed{\,\frac{\langle E_{\min}\rangle}{N}=\varepsilon_0\left(n_c-3+\frac FN\right)}$$

In a large network without internal floppy modes, $F/N=3/N\to0$, and the frozen energy per atom is $\varepsilon_0(n_c-3)$. In this regime the excess measures how much misfit the atoms cannot relax away.

The result is linear in the displacements. It can fail near the marginal point, where very soft modes may respond to small misfits with large displacements. It also assumes uncorrelated misfits of equal mean energy, and it covers only the five counted angles at each silicon. If the sixth angle had a spring with its own independent misfit, each silicon would add one self-stress and hence $\varepsilon_0$ to the frozen energy. That is $\varepsilon_0/3$ per atom in silica, even at the marginal point, and $3\varepsilon_0/7$ in the nitride.

### Numbers for periodic networks

The formula was tested on cells with the connectivity of cristobalite (24 atoms) and of beta silicon nitride (28 atoms). Except in the symmetric case below, the atoms were displaced at random to remove symmetry. Many random misfits were then relaxed with unequal springs; the full figures are in the numerical output.

For the nitride, 12 Si and 16 N atoms give $N_c=12\cdot7+16\cdot4.5=156$. The computed rank is 81, so

$$F=84-81=3,\qquad S=156-81=75 .$$

There are no internal floppy modes. The prediction is $75/28=2.679$ in units of $\varepsilon_0$ per atom, and relaxation gives $2.681\pm0.007$. Removing the translational part, $3/28=0.107$, leaves the large-network value 2.57. Of the initial 5.57, a fraction $2.57/5.57=0.46$ thus remains: with nonplanar nitrogen, nearly half the misfit energy is locked in.

For distorted silica with the oxygen angle counted, $S=88-69=19$. The prediction is $19/24=0.792$, and relaxation gives $0.786\pm0.004$. With the angle free, $S=72-69=3$, and the frozen energy is $0.126\pm0.002$ against $3/24=0.125$. This remainder is the term $3/N$: with $n_c=3$, the three translations force three self-stresses. They are held by the fixed cell and disappear if its shape may relax as well. Per atom, the remainder vanishes in a large network that stays free of internal floppy modes.

Symmetric silica with straight Si–O–Si links and free oxygen angles also has $n_c=3$, but its rank is 60. Hence $F=S=12$: there are nine internal zero modes and as many additional self-stresses. Linear relaxation leaves $0.498\pm0.003$ per atom, against a prediction of $12/24=0.5$, although the excess is zero. Two limits apply. The value belongs to this cell: in $n\times n\times n$ cells ($n=1,2,3,4,6$) the count is $F=12n^2$, so $F/N=0.5/n$ falls with size. It is also not the true minimum. A loaded self-stress changes the energy along a zero mode at second order, with either sign, so the network buckles however small the misfits are. With exact lengths and angles and equal springs, the same cell relaxes to about 0.32 per atom for misfits between $10^{-2}$ and $10^{-4}$.

Three of the nine modes can be found by hand. Let an oxygen lie at $\mathbf d$ from one silicon and at $-\mathbf d$ from the other. Rotating the two tetrahedra about their silicon atoms by $\boldsymbol\omega$ and $\boldsymbol\omega'$ moves this oxygen by $\boldsymbol\omega\times\mathbf d$ and $-\boldsymbol\omega'\times\mathbf d$. These agree if $\boldsymbol\omega'=-\boldsymbol\omega$. The silicon sites form two sublattices with neighbours on opposite ones, so all tetrahedra can counter-rotate together, about any of three axes. Two networks with the same connectivity and the same $n_c$ can thus differ in their number of zero modes at fixed cell. This does not make the distorted network rigid. A uniform strain of the cell acts as a misfit, and only its projection on the self-stresses costs energy. With $S=3$, at least three of the six strains are free in the distorted network, whereas the symmetric one, with $S=12$, resists all six at linear order.

## Variation 1: planar nitrogen

*How does the nitride count change if each nitrogen lies in the plane of its three silicon neighbours?*

The angle between directions $\mathbf u_j$ and $\mathbf u_k$ changes at first order through $\delta\mathbf u_j\cdot\mathbf u_k+\mathbf u_j\cdot\delta\mathbf u_k$. If the changes are perpendicular to the plane, both products vanish. For changes in the plane, the three angles keep the sum $2\pi$. Two independent angular constraints remain, so nitrogen carries $1.5+2=3.5$ constraints and

$$n_c=\frac{3\cdot7+4\cdot3.5}{7}=5.00 .$$

The excess falls from 2.57 to 2.00, and the nitride remains overconstrained. This count is the closer one for crystalline beta silicon nitride, where nitrogen is planar or very nearly so. In a large network without internal floppy modes, the frozen fraction of the misfit energy is then $2.00/5.00=0.40$, provided that only the two counted angles at each nitrogen carry misfits. A spring on the third angle, with its own independent misfit, would add one self-stress per nitrogen and bring the fraction back to $2.57/5.57=0.46$. The out-of-plane motion of a nitrogen is not thereby free. With the silicon atoms and the other nitrogens held fixed, it turns one bond direction at each neighbouring silicon, and by the argument for $r=4$ this changes angles there at first order.

## Variation 2: an oxynitride

*Find the excess in $(\mathrm{SiO_2})_{1-x}(\mathrm{Si_3N_4})_x$ with every atom fully coordinated and three angular constraints at N.*

The number of atoms is $3(1-x)+7x=3+4x$. With the oxygen angle counted, the number of constraints is $11(1-x)+39x=11+28x$, so

$$n_c-3=\frac{11+28x-3(3+4x)}{3+4x}=\frac{2+16x}{3+4x}.$$

With the angle free, there are $9(1-x)+39x=9+30x$ constraints, and

$$n_c-3=\frac{9+30x-3(3+4x)}{3+4x}=\frac{18x}{3+4x}.$$

The derivatives, $40/(3+4x)^2$ and $54/(3+4x)^2$, are positive, so nitrogen raises the excess in both counts. At $x=1$ both give $18/7=2.57$, as they must.

The nitrogen share of the anions is

$$f=\frac{4x}{4x+2(1-x)}=\frac{2x}{1+x}.$$

At $x=0.1$, $f=0.18$ and the excess is $3.6/3.4=1.06$ with the oxygen angle counted, or $1.8/3.4=0.53$ with it free. At $x=0.5$, the composition Si$_2$N$_2$O, the values are 2.00 and 1.80. For small $x$ the second count gives $18x/3=6x\approx3f$: light nitridation moves marginal silica into the overconstrained regime in proportion to its nitrogen content. With planar nitrogen there are $9+26x$ constraints, the excess is $14x/(3+4x)$, and the slope is $7/3$ in place of 3. Broken bonds or hydrogen change the coordinations and require a new count.

## Computed results

```
Independent bending constraints at one atom (numerical rank):
  Si, r=4: 5;  N pyramidal, r=3: 3;  N planar: 2;  O, r=2: 1
Constraints carried by one atom: Si 7.0, N 4.5, O 2.0
n_c per atom, SiO2, O angle counted: 11/3 = 3.667; excess 0.667
n_c per atom, SiO2, O angle free: 3 = 3.000; excess 0.000
n_c per atom, Si3N4, three angles at N: 39/7 = 5.571; excess 2.571
n_c per atom, Si3N4, planar N: 5 = 5.000; excess 2.000
Periodic networks (F includes 3 translations; energy in eps0/atom):
 distorted SiO2, O angle counted:
  N=24, constraints=88, rank=69, F=3, S=19
  frozen energy: relaxed 0.786 +/- 0.004, predicted 0.792; 3/N = 0.125
 distorted SiO2, O angle free:
  N=24, constraints=72, rank=69, F=3, S=3
  frozen energy: relaxed 0.126 +/- 0.002, predicted 0.125; 3/N = 0.125
 symmetric SiO2, O angle free:
  N=24, constraints=72, rank=60, F=12, S=12
  frozen energy: relaxed 0.498 +/- 0.003, predicted 0.500; 3/N = 0.125
 distorted Si3N4:
  N=28, constraints=156, rank=81, F=3, S=75
  frozen energy: relaxed 2.681 +/- 0.007, predicted 2.679; 3/N = 0.107
Oxynitride (SiO2)_(1-x)(Si3N4)_x, excess per atom:
  x=0.1, N/(N+O)=0.182: O angle counted 1.059, free 0.529
  x=0.5, N/(N+O)=0.667: O angle counted 2.000, free 1.800
```
